# Why a half-wave film leaves its substrate's reflectance unchanged: a program that tests the result

```python
"""
Result under test: a lossless film of index n and thickness wavelength/(2 n)
has characteristic matrix minus the identity, so at normal incidence the
reflection amplitude of the substrate is unchanged, whatever n is.

Symbols: n0, nf, ns = indices of incident medium, film, substrate;
k0 = 2 pi / vacuum wavelength; delta = k0 nf d = phase thickness;
E, H = tangential fields, H multiplied by the vacuum impedance;
time factor exp(-i omega t), so an absorbing index is n + i k.
Lengths are in nm. Material values are rough typical ones.
"""
import numpy as np
from scipy.integrate import solve_ivp

wavelength = 633.0
k0 = 2 * np.pi / wavelength
n0, nf, ns = 1.0, 1.65, 2.6


def matrix_formula(n, d):
    """Derived characteristic matrix, back-face fields to front-face fields."""
    delta = k0 * n * d
    return np.array([[np.cos(delta), -1j * np.sin(delta) / n],
                     [-1j * n * np.sin(delta), np.cos(delta)]])


def matrix_maxwell(index_at, d):
    """Same matrix by numerical integration of Maxwell's equations."""
    def slope(z, y):
        return np.concatenate([1j * k0 * y[2:],
                               1j * k0 * index_at(z) ** 2 * y[:2]])
    start = np.array([1, 0, 0, 1], dtype=complex)
    run = solve_ivp(slope, (d, 0.0), start, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    assert run.success
    return run.y[:, -1].reshape(2, 2)


def reflection_from_matrix(matrix, load):
    E, H = matrix @ np.array([1.0, load])
    return (n0 * E - H) / (n0 * E + H)


def solve_boundaries(y_in, y_film, y_out, delta):
    """Match E and H at both faces; return r, forward, backward, t."""
    p = np.exp(1j * delta)
    system = np.array([[1, -1, -1, 0],
                       [-y_in, -y_film, y_film, 0],
                       [0, p, 1 / p, -1],
                       [0, y_film * p, -y_film / p, -y_out]], dtype=complex)
    return np.linalg.solve(system, np.array([-1, -y_in, 0, 0], dtype=complex))


def R_film(n, d, k=k0):
    return abs(solve_boundaries(n0, n, ns, k * n * d)[0]) ** 2


def bare_r(y_in, y_out):
    return (y_in - y_out) / (y_in + y_out)


R0 = bare_r(n0, ns) ** 2
d_half = wavelength / (2 * nf)
d_quarter = d_half / 2

# Matrix from Maxwell's equations, at general and half-wave thicknesses
worst_identity = 0.0
for n in (1.2, 1.65, 2.4, 3.5):
    for d in (37.0, 110.0):
        assert np.allclose(matrix_maxwell(lambda z: n, d),
                           matrix_formula(n, d), atol=1e-8)
    half = matrix_maxwell(lambda z: n, wavelength / (2 * n))
    worst_identity = max(worst_identity, np.max(abs(half + np.eye(2))))
    full = matrix_maxwell(lambda z: n, wavelength / n)
    assert np.allclose(full, np.eye(2), atol=1e-8)
assert worst_identity < 1e-8

# Unchanged r and reversed t, for transparent and absorbing substrates
for substrate in (1.5, 2.6, 2.0 + 3.0j):
    for n in (1.2, 1.65, 2.4, 3.5):
        r, _, _, t = solve_boundaries(n0, n, substrate, np.pi)
        assert abs(r - bare_r(n0, substrate)) < 1e-12
        assert abs(t + 2 * n0 / (n0 + substrate)) < 1e-12

# General reflectance formula and multiple-reflection sum
def B_of(n):
    return (n**2 - n0**2) * (n**2 - ns**2) / n**2


for n in (1.3, 1.65, 2.4, 3.0):
    r01, r12 = bare_r(n0, n), bare_r(n, ns)
    for delta in np.linspace(0.1, 6.0, 23):
        r = solve_boundaries(n0, n, ns, delta)[0]
        formula = 1 - 4*n0*ns / ((n0+ns)**2 + B_of(n)*np.sin(delta)**2)
        assert abs(abs(r) ** 2 - formula) < 1e-12
        bounces = r01 + sum((1 - r01**2) * r12 * np.exp(2j * delta)
                            * (-r01 * r12 * np.exp(2j * delta)) ** j
                            for j in range(60))
        closed = ((r01 + r12 * np.exp(2j * delta))
                  / (1 + r01 * r12 * np.exp(2j * delta)))
        assert abs(r - bounces) < 1e-12 and abs(r - closed) < 1e-12
    off = R_film(n, 1.05 * wavelength / (2 * n))
    assert (off < R0) if n < ns else (off > R0)

# Neglected effects: change of R relative to the bare substrate
effects = {}
thickness_error = 0.01
effects["thickness +1 %"] = R_film(nf, d_half * (1 + thickness_error)) - R0
law_thickness = ((1 - R0) * B_of(nf) * (np.pi * thickness_error) ** 2
                 / (n0 + ns) ** 2)
# next term is smaller by about the squared phase error, 1e-3
assert abs(effects["thickness +1 %"] / law_thickness - 1) < 3e-3

k_loss = 1e-3
sensitivity = 4 * n0 * (ns - n0) / (ns + n0) ** 3
effects["absorption k = 0.001"] = R_film(nf + 1j * k_loss, d_half) - R0
law_loss = sensitivity * np.pi * k_loss * (nf**2 - ns**2) / nf**2
# next term is smaller by a few times pi*k/n, about 2e-3
assert abs(effects["absorption k = 0.001"] / law_loss - 1) < 1e-2

grading = 0.01
graded = matrix_maxwell(
    lambda z: nf * (1 + grading * (0.5 - z / d_half)), d_half)
effects["index 1 % higher at front"] = (
    abs(reflection_from_matrix(graded, ns)) ** 2 - R0)
law_grading = sensitivity * ns * grading
# next term is smaller by about the 1 % gradient itself
assert abs(effects["index 1 % higher at front"] / law_grading - 1) < 2e-2

sine = n0 * np.sin(np.radians(10.0))
q0, qf, qs = (np.sqrt(n**2 - sine**2) for n in (n0, nf, ns))
polarizations = {"s": (q0, qf, qs),
                 "p": (n0**2 / q0, nf**2 / qf, ns**2 / qs)}
for name, (y0, yf, ys) in polarizations.items():
    tilted = solve_boundaries(y0, yf, ys, k0 * qf * d_half)[0]
    effects["tilt 10 deg, " + name] = abs(tilted)**2 - bare_r(y0, ys)**2

bandwidth = 10.0
band = np.linspace(wavelength - bandwidth/2, wavelength + bandwidth/2, 201)
effects["10 nm band average"] = np.mean(
    [R_film(nf, d_half, 2 * np.pi / w) for w in band]) - R0

n_rough = np.sqrt((n0**2 + nf**2) / 2)
film = matrix_formula(nf, d_half)
rough = matrix_formula(n_rough, 1.0) @ film
effects["1 nm rough top layer"] = abs(reflection_from_matrix(rough, ns))**2 - R0
oxide = film @ matrix_formula(1.46, 1.0)
effects["1 nm interfacial oxide"] = (
    abs(reflection_from_matrix(oxide, ns)) ** 2 - R0)
largest = max(effects, key=lambda name: abs(effects[name]))

# Rear face of a transparent wafer, intensities added bounce by bounce
def wafer_total(delta):
    r_front, _, _, t_in = solve_boundaries(n0, nf, ns, delta)
    r_inside, _, _, t_out = solve_boundaries(ns, nf, n0, delta)
    T_in = ns / n0 * abs(t_in) ** 2
    T_out = n0 / ns * abs(t_out) ** 2
    return abs(r_front)**2 + sum(
        T_in * R0 * T_out * (R0 * abs(r_inside)**2) ** j for j in range(40))


total_coated = wafer_total(np.pi)
total_bare = 2 * R0 / (1 + R0)
assert abs(total_coated - total_bare) < 1e-12
coherence_um = wavelength**2 / bandwidth / 1000
wafer_um = 350.0
wafer_path_um = 2 * ns * wafer_um
film_path_um = 2 * nf * d_half / 1000
assert film_path_um < coherence_um < wafer_path_um

# Worked numbers
r, forward, backward, t = solve_boundaries(n0, nf, ns, np.pi)
growth = 0.1
fixed_index = 2.4
R_fixed = R_film(fixed_index, d_half)
assert abs(R_fixed - R0) > 0.01

print(f"Wavelength: {wavelength:.0f} nm")
print(f"Indices air, film, SiC (rough): {n0:.2f}, {nf:.2f}, {ns:.2f}")
print(f"Half-wave film thickness: {d_half:.1f} nm")
print(f"Quarter-wave film thickness: {d_quarter:.1f} nm")
print(f"Growth per cycle (rough): {growth:.1f} nm")
print(f"Cycles for half-wave film: {d_half / growth:.0f}")
print(f"Largest entry of M + I, integrated: {worst_identity:.0e}")
print(f"r air/film: {bare_r(n0, nf):.4f}")
print(f"r film/SiC: {bare_r(nf, ns):.4f}")
print(f"r bare SiC: {bare_r(n0, ns):.4f}")
print(f"r with half-wave film: {r.real:.4f}")
print(f"t bare SiC: {2 * n0 / (n0 + ns):.4f}")
print(f"t with half-wave film: {t.real:.4f}")
print(f"Forward amplitude in film at front: {forward.real:.4f}")
print(f"Backward amplitude in film at front: {backward.real:.4f}")
print(f"E at front, back face: {(1 + r).real:.4f}, {t.real:.4f}")
print(f"H at front, back face: {(n0*(1-r)).real:.4f}, {(ns*t).real:.4f}")
print(f"R bare SiC: {100 * R0:.2f} %")
print(f"R half-wave film: {100 * abs(r)**2:.2f} %")
print(f"R quarter-wave film: {100 * R_film(nf, d_quarter):.2f} %")
print(f"B for this film: {B_of(nf):.3f}")
print("Film index | half-wave d (nm) | R half (%) | R quarter (%)")
for n in (1.46, 1.65, 2.10, 2.40, 3.00):
    d = wavelength / (2 * n)
    print(f"{n:.2f} | {d:.1f} | {100*R_film(n, d):.2f} | "
          f"{100*R_film(n, d/2):.2f}")
print(f"R, index {fixed_index} but d = {d_half:.1f} nm: {100*R_fixed:.2f} %")
print("Change of R from neglected effects, percentage points:")
for name, change in effects.items():
    print(f"  {name}: {100 * change:+.4f}")
print(f"Thickness law predicts: {100 * law_thickness:+.4f} points")
print(f"Absorption law predicts: {100 * law_loss:+.4f} points")
print(f"Gradient law predicts: {100 * law_grading:+.4f} points")
print(f"Largest of these effects: {largest}")
print(f"Wafer thickness (rough): {wafer_um:.0f} um")
print(f"Coherence length, 10 nm band: {coherence_um:.1f} um")
print(f"Round-trip optical path in film: {film_path_um:.3f} um")
print(f"Round-trip optical path in wafer: {wafer_path_um:.0f} um")
print(f"Total R with rear face, bare: {100 * total_bare:.2f} %")
print(f"Total R with rear face, half-wave: {100 * total_coated:.2f} %")
print(f"Total R with rear face, quarter-wave: {100*wafer_total(np.pi/2):.2f} %")
print("success")
```

It prints:

```
Wavelength: 633 nm
Indices air, film, SiC (rough): 1.00, 1.65, 2.60
Half-wave film thickness: 191.8 nm
Quarter-wave film thickness: 95.9 nm
Growth per cycle (rough): 0.1 nm
Cycles for half-wave film: 1918
Largest entry of M + I, integrated: 9e-12
r air/film: -0.2453
r film/SiC: -0.2235
r bare SiC: -0.4444
r with half-wave film: -0.4444
t bare SiC: 0.5556
t with half-wave film: -0.5556
Forward amplitude in film at front: 0.7155
Backward amplitude in film at front: -0.1599
E at front, back face: 0.5556, -0.5556
H at front, back face: 1.4444, -1.4444
R bare SiC: 19.75 %
R half-wave film: 19.75 %
R quarter-wave film: 0.05 %
B for this film: -2.554
Film index | half-wave d (nm) | R half (%) | R quarter (%)
1.46 | 216.8 | 19.75 | 0.98
1.65 | 191.8 | 19.75 | 0.05
2.10 | 150.7 | 19.75 | 6.67
2.40 | 131.9 | 19.75 | 14.29
3.00 | 105.5 | 19.75 | 30.44
R, index 2.4 but d = 191.8 nm: 14.41 %
Change of R from neglected effects, percentage points:
  thickness +1 %: -0.0156
  absorption k = 0.001: -0.0637
  index 1 % higher at front: +0.3575
  tilt 10 deg, s: -0.0049
  tilt 10 deg, p: -0.0047
  10 nm band average: -0.0033
  1 nm rough top layer: -0.0026
  1 nm interfacial oxide: -0.0032
Thickness law predicts: -0.0156 points
Absorption law predicts: -0.0639 points
Gradient law predicts: +0.3567 points
Largest of these effects: index 1 % higher at front
Wafer thickness (rough): 350 um
Coherence length, 10 nm band: 40.1 um
Round-trip optical path in film: 0.633 um
Round-trip optical path in wafer: 1820 um
Total R with rear face, bare: 32.99 %
Total R with rear face, half-wave: 32.99 %
Total R with rear face, quarter-wave: 19.79 %
success
```
